**Lateral and angular variance of ions at full range**

For constant stopping and scattering power $T=T_0(E_0/E)^2$, the small-angle lateral variance tends to $T_0R^3$ at the range $R$, three times its value for a constant scattering power $T=T_0$, while the angular variance diverges. Here $E_0$ and $T_0$ are the energy and scattering power at entry, and $u=1-z/R$ is the remaining fraction of the range. The program asserts that the closed moments agree with numerical integration of the moment equations, and that deflections received in the last tenth of the range supply one tenth of the final lateral variance. It also tests stopping proportional to $E^k$: the variance ratio is close to 6 for $k=0.2$, and the variance keeps growing towards the end of the range for $k=0.5$. Random trajectories test both the small-angle formulas and the equations for arbitrary angles. For 200 keV protons in silicon with rough parameters, the output gives a one-axis lateral spread of 247 nm, against 142 nm for constant scattering. Large angles, the energy-dependent scattering logarithm and a peaked stopping curve together lower the 247 nm to 207 nm.

## Program and output

```python
# Result under test: an ion slows with constant stopping S, E = E0*(1 - z/R),
# and its projected-angle variance grows at the rate T = T0*(E0/E)**2.
# In the small-angle model, as z -> R, the angular variance diverges while the
# one-axis lateral variance tends to T0*R**3, three times the constant-T value.
# Symbols: u = 1 - z/R remaining range fraction; q = angular variance
# (mean squared direction component), c = position-angle covariance,
# v = lateral variance. Lengths in nm, energies in eV, angles in rad.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad


def transport(scatter, stop, e0, end_fraction, full_angle):
    """Integrate the moments along the path down to E = end_fraction*e0.
    Returns q, c, v, mean direction cosine, mean depth, path length."""
    k = 1.0 if full_angle else 0.0

    def rhs(t, y):
        energy = e0 * np.exp(-t)
        path_rate = energy / stop(energy)
        T = scatter(energy)
        q, c, v, m, d, s = y
        return [path_rate * r for r in
                (T * (1 - 3 * k * q), q - k * T * c, 2 * c, -k * T * m, m, 1.0)]

    sol = solve_ivp(rhs, (0, -np.log(end_fraction)), [0, 0, 0, 1, 0, 0],
                    method="LSODA", rtol=1e-9, atol=1e-12, max_step=0.1)
    assert sol.success
    return sol.y[:, -1]


def unit_stop(e):
    return 1.0


def inverse_square(e):
    return e ** -2


def closed_moments(u):
    """Closed forms in units T0*R, T0*R**2, T0*R**3."""
    return np.array([1 / u - 1, -np.log(u) - 1 + u,
                     1 - u * u + 2 * u * np.log(u)])


# Closed forms against direct integration of the moment equations
for u in (0.5, 0.1, 1e-3):
    numeric = transport(inverse_square, unit_stop, 1.0, u, False)[:3]
    assert np.allclose(numeric, closed_moments(u), rtol=1e-5)

# Limits at full range
near_end = transport(inverse_square, unit_stop, 1.0, 1e-6, False)
earlier = transport(inverse_square, unit_stop, 1.0, 1e-3, False)
flat = transport(lambda e: 1.0, unit_stop, 1.0, 1e-6, False)
variance_ratio = near_end[2] / flat[2]
angle_growth = near_end[0] / earlier[0]
correlation = near_end[1] / np.sqrt(near_end[0] * near_end[2])
assert abs(variance_ratio - 3) < 1e-3
assert abs(angle_growth / 1000 - 1) < 0.01
assert correlation < 0.02

# Share of the final lateral variance due to deflections in the last tenth
cut = transport(lambda e: e ** -2 if e > 0.1 else 0.0,
                unit_stop, 1.0, 1e-6, False)
cut_flat = transport(lambda e: 1.0 if e > 0.1 else 0.0,
                     unit_stop, 1.0, 1e-6, False)
last_tenth = 1 - cut[2] / near_end[2]
last_tenth_flat = 1 - cut_flat[2] / flat[2]
assert abs(last_tenth - 0.1) < 1e-3
assert abs(last_tenth_flat - 0.001) < 1e-4

# Stopping proportional to E**k: finite for k = 0.2, divergent for k = 0.5
weak = transport(inverse_square, lambda e: e ** 0.2, 1.0, 1e-10, False)
power_ratio = 3 * weak[2] / weak[5] ** 3
p = 1 / (1 - 0.2)
assert abs(power_ratio - 3 / (3 - 2 * p)) < 0.01
root_a = transport(inverse_square, np.sqrt, 1.0, 1e-4, False)
root_b = transport(inverse_square, np.sqrt, 1.0, 1e-6, False)
root_growth = root_b[2] / root_a[2]
assert root_growth > 8

# Worked example: rough round parameters for protons in silicon
E0, S, density, Z = 200e3, 100.0, 50.0, 14
theta_max = 1.0
R = E0 / S
e2 = const.e / (4 * np.pi * const.epsilon_0) * 1e9
bohr_nm = const.physical_constants["Bohr radius"][0] * 1e9
screening = 0.8853 * bohr_nm / Z ** (1 / 3)
proton_rest = const.m_p * const.c ** 2 / const.e
kappa = 2 * Z * const.alpha / np.sqrt(2 * E0 / proton_rest)
assert kappa > 1  # classical screening angle is then appropriate


def theta_screen(energy):
    return Z * e2 / (energy * screening)


def scattering_log(energy):
    x2 = (theta_max / theta_screen(energy)) ** 2
    return 0.5 * (np.log1p(x2) - x2 / (1 + x2))


def cross_section(theta, energy):
    return (Z * e2 / energy) ** 2 / (theta ** 2 + theta_screen(energy) ** 2) ** 2


L0 = scattering_log(E0)
T0 = np.pi * density * (Z * e2 / E0) ** 2 * L0
# Integrate in log(theta), from angles far below the screening angle
direct_T0 = quad(lambda w: 0.5 * density * 2 * np.pi * np.exp(4 * w)
                 * cross_section(np.exp(w), E0),
                 np.log(1e-6), np.log(theta_max), limit=200)[0]
assert abs(direct_T0 / T0 - 1) < 1e-6
rutherford = (Z * e2 / (4 * E0)) ** 2 / np.sin(0.05) ** 4
assert abs(cross_section(0.1, E0) / rutherford - 1) < 0.01
eps = T0 * R

# Random trajectories: plane small-angle model and directions on the sphere
rng = np.random.default_rng(12)
count, steps, u_end = 20000, 300, 0.01
u_grid = np.geomspace(1, u_end, steps + 1)
angle, offset = np.zeros(count), np.zeros(count)
direction, position = np.zeros((3, count)), np.zeros((3, count))
direction[2] = 1
for ua, ub in zip(u_grid[:-1], u_grid[1:]):
    h = R * (ua - ub)
    kick_sd = np.sqrt(T0 * h / (ua * ub))
    new_angle = angle + kick_sd * rng.standard_normal(count)
    offset += h * (angle + new_angle) / 2
    angle = new_angle
    g = kick_sd * rng.standard_normal((3, count))
    g -= direction * np.sum(g * direction, axis=0)
    size = np.sqrt(np.sum(g * g, axis=0))
    new_dir = direction * np.cos(size) + g * np.sinc(size / np.pi)
    position += h * (direction + new_dir) / 2
    direction = new_dir
mc_small = np.array([np.mean(angle ** 2), np.mean(offset ** 2)])
expected = closed_moments(u_end)[[0, 2]] * np.array([eps, eps * R * R])
# Sampling error of a variance is about 1 percent for this count
assert np.allclose(mc_small, expected, rtol=0.05)


def scatter_model(energy):
    return T0 * (E0 / energy) ** 2


def scatter_log_model(energy):
    return scatter_model(energy) * scattering_log(energy) / L0


def constant_stop(energy):
    return S


S_peak, E_peak = 120.0, 70e3


def peaked_stop(energy):
    x = energy / E_peak
    return 2 * S_peak * np.sqrt(x) / (1 + x)


sphere = transport(scatter_model, constant_stop, E0, u_end, True)
mc_v = np.mean(position[:2] ** 2)
mc_q = np.mean(direction[:2] ** 2)
assert abs(mc_v / sphere[2] - 1) < 0.04
assert abs(mc_q / sphere[0] - 1) < 0.04
assert abs(np.mean(position[2]) / sphere[4] - 1) < 0.01

# The full-angle result must return to the small-angle one for weak scattering
weak_sphere = transport(lambda e: 1e-5 / e ** 2, unit_stop, 1.0, 1e-4, True)
assert abs(weak_sphere[2] / 1e-5 - 1) < 0.01

wide = transport(scatter_model, constant_stop, E0, 1e-4, True)
wide_log = transport(scatter_log_model, constant_stop, E0, 1e-4, True)
wide_all = transport(scatter_log_model, peaked_stop, E0, 1e-4, True)
assert abs(wide[0] - 1 / 3) < 1e-3

# Recoil loss for a small deflection, checked with exact elastic kinematics
m_H, m_Si = 1.008, 28.085
test_angle = 0.1
p_out = (m_H * np.cos(test_angle)
         + np.sqrt(m_Si ** 2 - (m_H * np.sin(test_angle)) ** 2)) / (m_H + m_Si)
assert abs((1 - p_out ** 2) / (m_H / m_Si * test_angle ** 2) - 1) < 0.02
nuclear_entry = 2 * T0 * E0 * m_H / m_Si
E_nuclear = E0 * nuclear_entry / (0.1 * S)
straggle = np.sqrt(4 * np.pi * Z * e2 ** 2 * density * R) / S
row_spacing = 0.543
channel_angle = np.sqrt(2 * Z * e2 / (E0 * row_spacing))
sigma, sigma_flat = np.sqrt(eps) * R, np.sqrt(eps / 3) * R
u_limit = eps / (0.3 ** 2 + eps)

print("GENERAL RESULTS (small-angle model)")
print(f"lateral variance ratio at u=1e-6: {variance_ratio:.5f}")
print(f"angular variance growth, u=1e-3 to 1e-6: {angle_growth:.1f}")
print(f"position-angle correlation at u=1e-6: {correlation:.4f}")
print(f"variance share from deflections in last tenth, E^-2 law: {last_tenth:.4f}")
print(f"variance share from deflections in last tenth, constant law: {last_tenth_flat:.5f}")
print(f"variance ratio for stopping E^0.2: {power_ratio:.3f}")
print(f"variance growth for stopping E^0.5, E/E0 1e-4 to 1e-6: {root_growth:.2f}")
print("EXAMPLE: protons in silicon, rough parameters")
print(f"entry energy: {E0/1e3:.0f} keV; stopping: {S:.0f} eV/nm")
print(f"atom density: {density:.0f} nm^-3; upper angle: {theta_max:.1f} rad")
print(f"range R: {R:.0f} nm")
print(f"e^2/(4 pi eps0): {e2:.4f} eV nm")
print(f"screening length: {screening:.5f} nm; Bohr parameter: {kappa:.2f}")
print(f"screening angle at entry: {theta_screen(E0):.5f} rad")
print(f"scattering logarithm at entry: {L0:.3f}")
print(f"T0: {T0:.4e} rad^2/nm; T0*R: {eps:.5f} rad^2")
print(f"final lateral variance, E^-2 law: {sigma**2:.0f} nm^2")
print(f"final lateral sigma, E^-2 law: {sigma:.1f} nm = {sigma/1e3:.4f} um")
print(f"final lateral sigma, constant law: {sigma_flat:.1f} nm")
print(f"final radial rms, E^-2 law: {np.sqrt(2)*sigma:.1f} nm")
for u in (0.5, 0.1, 0.01):
    a0, a1, a2 = closed_moments(u)
    print(f"z={R*(1-u):.0f} nm: E={E0*u/1e3:.0f} keV, "
          f"rms angle={np.sqrt(eps*a0):.3f} rad, "
          f"sigma={R*np.sqrt(eps*a2):.1f} nm, "
          f"constant-law sigma={R*np.sqrt(eps*(1-u)**3/3):.1f} nm")
print(f"rms angle 0.3 rad reached at z={R*(1-u_limit):.0f} nm, "
      f"E={E0*u_limit/1e3:.1f} keV; range left={100*u_limit:.1f} %")
print("RANDOM TRAJECTORIES at 1 % remaining range")
print(f"small-angle sigma: sampled {np.sqrt(mc_small[1]):.1f} nm, "
      f"formula {np.sqrt(expected[1]):.1f} nm")
print(f"full-angle sigma: sampled {np.sqrt(mc_v):.1f} nm, "
      f"moments {np.sqrt(sphere[2]):.1f} nm")
print("NEGLECTED EFFECTS, first three added in sequence")
print(f"large angles: sigma={np.sqrt(wide[2]):.1f} nm, "
      f"mean depth={wide[4]:.0f} nm, <Omega_x^2>={wide[0]:.4f}")
print(f"plus energy-dependent logarithm: sigma={np.sqrt(wide_log[2]):.1f} nm, "
      f"mean depth={wide_log[4]:.0f} nm")
print(f"peaked stopping: {S_peak:.0f} eV/nm at {E_peak/1e3:.0f} keV; "
      f"{peaked_stop(E0):.1f} eV/nm at entry, "
      f"{peaked_stop(10e3):.1f} eV/nm at 10 keV")
print(f"plus peaked stopping: sigma={np.sqrt(wide_all[2]):.1f} nm, "
      f"mean depth={wide_all[4]:.0f} nm, path={wide_all[5]:.0f} nm")
print(f"change of sigma from all three: "
      f"{100*(np.sqrt(wide_all[2])/sigma-1):.1f} %")
print(f"range straggling (Bohr estimate): {straggle:.1f} nm")
print(f"nuclear stopping at entry: {nuclear_entry:.3f} eV/nm")
print(f"nuclear stopping with the entry logarithm held fixed (far too high at low energy) would be 10 % of S near: {E_nuclear/1e3:.2f} keV")
print(f"channelling critical angle at entry: {channel_angle:.4f} rad "
      f"(row spacing {row_spacing:.3f} nm)")
print("ALL CHECKS PASSED")
```

Printed output:

```
GENERAL RESULTS (small-angle model)
lateral variance ratio at u=1e-6: 2.99993
angular variance growth, u=1e-3 to 1e-6: 1001.0
position-angle correlation at u=1e-6: 0.0128
variance share from deflections in last tenth, E^-2 law: 0.1000
variance share from deflections in last tenth, constant law: 0.00100
variance ratio for stopping E^0.2: 5.998
variance growth for stopping E^0.5, E/E0 1e-4 to 1e-6: 10.28
EXAMPLE: protons in silicon, rough parameters
entry energy: 200 keV; stopping: 100 eV/nm
atom density: 50 nm^-3; upper angle: 1.0 rad
range R: 2000 nm
e^2/(4 pi eps0): 1.4400 eV nm
screening length: 0.01944 nm; Bohr parameter: 9.90
screening angle at entry: 0.00519 rad
scattering logarithm at entry: 4.762
T0: 7.5997e-06 rad^2/nm; T0*R: 0.01520 rad^2
final lateral variance, E^-2 law: 60798 nm^2
final lateral sigma, E^-2 law: 246.6 nm = 0.2466 um
final lateral sigma, constant law: 142.4 nm
final radial rms, E^-2 law: 348.7 nm
z=1000 nm: E=100 keV, rms angle=0.123 rad, sigma=58.8 nm, constant-law sigma=50.3 nm
z=1800 nm: E=20 keV, rms angle=0.370 rad, sigma=179.4 nm, constant-law sigma=121.5 nm
z=1980 nm: E=2 keV, rms angle=1.227 rad, sigma=234.9 nm, constant-law sigma=140.2 nm
rms angle 0.3 rad reached at z=1711 nm, E=28.9 keV; range left=14.4 %
RANDOM TRAJECTORIES at 1 % remaining range
small-angle sigma: sampled 235.0 nm, formula 234.9 nm
full-angle sigma: sampled 211.0 nm, moments 211.5 nm
NEGLECTED EFFECTS, first three added in sequence
large angles: sigma=212.3 nm, mean depth=1888 nm, <Omega_x^2>=0.3333
plus energy-dependent logarithm: sigma=206.0 nm, mean depth=1931 nm
peaked stopping: 120 eV/nm at 70 keV; 105.2 eV/nm at entry, 79.4 eV/nm at 10 keV
plus peaked stopping: sigma=206.6 nm, mean depth=1796 nm, path=1915 nm
change of sigma from all three: -16.2 %
range straggling (Bohr estimate): 60.4 nm
nuclear stopping at entry: 0.109 eV/nm
nuclear stopping with the entry logarithm held fixed (far too high at low energy) would be 10 % of S near: 2.18 keV
channelling critical angle at entry: 0.0193 rad (row spacing 0.543 nm)
ALL CHECKS PASSED
```
